# Why a wider gap need not shorten evanescent tails

When a metal touches a semiconductor, electrons of the metal whose energies lie in the semiconductor's gap cannot travel into it. Their wavefunctions still do not stop at the interface. They continue into the semiconductor as decaying tails, and these gap states help to determine how charge is arranged at the contact.

It is tempting to argue that a wider gap is a higher barrier, and that a higher barrier gives a shorter tail. The argument assumes that nothing but the gap has changed. A decay length also depends on how readily an electron passes from atom to atom. A chain with two kinds of atom lets us vary the two influences separately and then together.

## The chain and its gap

Let the sites $j=0,1,2,\ldots$ be a distance $a/2$ apart, so that the repeat length is $a$. Even sites have energy $\epsilon_j=+D$ and odd sites have $\epsilon_j=-D$. This alternation is the ionic splitting. Neighbouring sites are joined by a real hopping energy $t>0$. We neglect interactions between electrons, take one orbital per site, and measure $E$ from the middle of the gap. The amplitudes $c_j$ obey

$$(E-\epsilon_j)c_j=t(c_{j+1}+c_{j-1}).$$

For a travelling wave of wavenumber $q$, write $c_j=Ae^{iqja/2}$ on even sites and $c_j=Be^{iqja/2}$ on odd sites. The two neighbours contribute $e^{iqa/2}+e^{-iqa/2}=2\cos(qa/2)$, so

$$(E-D)A=2t\cos(qa/2)\,B,\qquad (E+D)B=2t\cos(qa/2)\,A.$$

A nonzero solution requires the determinant of this pair to vanish:

$$E^2=D^2+4t^2\cos^2(qa/2).$$

The last term cannot be negative for real $q$, so there are no travelling waves with $|E|<D$. The band edges $E=\pm D$ occur at $q=\pi/a$, where the cosine vanishes. The gap is therefore

$$E_g=2D.$$

It does not contain $t$. Hopping widens the bands, while the splitting alone sets the gap of this chain.

## From bands to tails

Inside the gap the same equation has solutions with complex $q$. Starting from the band-edge wavenumber, put $q=\pi/a+ik$ with $k>0$. The factor $e^{iqx}$ becomes $e^{i\pi x/a}e^{-kx}$, which decays into the semiconductor. Also,

$$\cos\left(\frac{\pi}{2}+\frac{ika}{2}\right)=-\sin\left(\frac{ika}{2}\right)=-i\sinh\left(\frac{ka}{2}\right).$$

Its square is $-\sinh^2(ka/2)$. Hence $E^2=D^2-4t^2\sinh^2(ka/2)$, or

$$\sinh\left(\frac{ka}{2}\right)=\frac{\sqrt{D^2-E^2}}{2t}.$$

Here $k$ is the decay constant of the amplitude. The density is the amplitude squared and falls as $e^{-2kx}$, so its decay length is $1/(2k)$. At fixed $D$ and $t$, the decay is fastest at midgap, $E=0$, where

$$k=\frac{2}{a}\,\mathrm{arsinh}\left(\frac{D}{2t}\right)=\frac{2}{a}\,\mathrm{arsinh}\left(\frac{E_g}{4t}\right).$$

The midgap result can also be read from the site equation. Suppose the magnitude falls by a factor $r$ at each site, with $c_1=rc_0$ and $c_{-1}=-c_0/r$. At the even site $j=0$,

$$-Dc_0=t\left(r-\frac{1}{r}\right)c_0
\quad\Longrightarrow\quad \frac{1}{r}-r=\frac{D}{t}.$$

At the next site the energy is $-D$. Taking $c_2=-rc_1$ gives $Dc_1=t(-r+1/r)c_1$, the same condition. The signs thus run $+,+,-,-$ and repeat. With $r=e^{-ka/2}$, the left side $1/r-r$ is $2\sinh(ka/2)$, in agreement with the complex band.

This form shows the competition. The site energy asks for a mismatch between the amplitudes on the two sides of a site, and the hopping determines how large that mismatch must be. What matters is the splitting measured in units of the hopping.

## First contribution: the splitting

Take $D=0.70$ eV, $t=3.00$ eV and $a=0.28$ nm. The gap is $1.40$ eV, and

$$\frac{D}{2t}=\frac{0.70}{6.00}=0.1167,\qquad
k=\frac{2}{0.28\ \mathrm{nm}}\,\mathrm{arsinh}(0.1167)=0.8315\ \mathrm{nm^{-1}}.$$

The density decay length is $1/(2\times0.8315)=0.601$ nm, a little over two repeat lengths.

Now multiply $D$ by $1.5$ while holding $t$ and $a$ fixed. The gap becomes $2.10$ eV, $k$ rises to $1.2437\ \mathrm{nm^{-1}}$, and the density length falls to $0.402$ nm. Under these conditions the tempting argument is right: a wider gap shortens the tail.

The increase in $k$ is by a factor $1.496$, slightly below $1.5$, because $\mathrm{arsinh}\,u$ grows more slowly than $u$. For $D\ll2t$ we may use $\mathrm{arsinh}\,u\approx u$, which gives

$$k\approx\frac{D}{ta}.$$

In the opposite limit, $D\gg2t$, we have $\mathrm{arsinh}\,u\approx\ln(2u)$ and

$$k\approx\frac{2}{a}\ln\left(\frac{D}{t}\right).$$

There a wider splitting still shortens the tail, but only logarithmically. In both limits $D$ and $t$ enter through their ratio.

## Second contribution: the hopping

Keep the wider gap, $2.10$ eV, and raise the hopping from $3.00$ to $4.50$ eV. The decay constant drops from $1.2437$ back to $0.8315\ \mathrm{nm^{-1}}$. The gap has not moved during this step, yet the density length has grown from $0.402$ to $0.601$ nm.

Raise the hopping further, to $6.00$ eV. Now $k=0.6242\ \mathrm{nm^{-1}}$ and the density length is $0.801$ nm. Compared with the first chain, this one has a gap wider by half and a tail longer by about a third. At fixed $a$ and at midgap, the tail shortens if $D/t$ rises, lengthens if $D/t$ falls, and keeps its length if $D/t$ stays put.

## The two together

Scaling both energies by $s=1.5$ takes $(D,t)$ from $(0.70,3.00)$ eV to $(1.05,4.50)$ eV. The gap grows by the factor $s$, whereas

$$\frac{sD}{2st}=\frac{D}{2t}.$$

The midgap decay constant is unchanged, whatever the value of $s>0$.

The reason is more general than the formula. Multiply every energy in the site equation by $s$:

$$(sE-s\epsilon_j)c_j=st(c_{j+1}+c_{j-1}).$$

The same amplitudes $c_j$ solve it. The scaling relabels energies and leaves wavefunctions alone. Midgap is $E=0$, which is relabelled as itself, so the midgap tail has the same shape in both chains, though its overall size can differ at a given contact.

Away from midgap we must say which energy is being held fixed. The relabelling gives

$$k_s(E)=k_1(E/s),$$

where the subscript is the scale factor. There are three different comparisons.

- **Same fraction of the gap.** If $E/D$ is fixed, $k$ is unchanged.
- **Same offset from midgap.** At $E=0.3$ eV the first chain has $k=0.7515\ \mathrm{nm^{-1}}$ and the scaled chain has $0.7969\ \mathrm{nm^{-1}}$. In the scaled chain this energy is relatively closer to midgap, so its tail is shorter, by about 6%.
- **Same depth $\delta$ below the conduction edge.** Put $E=D-\delta$, so that $D^2-E^2=\delta(2D-\delta)$. Then $4\sinh^2(ka/2)$ equals $\delta(2D-\delta)/t^2$ in the first chain and $\delta(2sD-\delta)/(s^2t^2)$ in the scaled one. The first minus the second is
$$\frac{\delta(s-1)}{s^2t^2}\left[2sD-(s+1)\delta\right].$$
For $s>1$ and $0<\delta\le D$ the bracket is at least $(s-1)D$, which is positive. The scaled chain then has the longer tail.

The unchanged decay constant is thus a statement about midgap, or about a fixed fraction of the gap.

## The mass hidden in the barrier argument

The barrier picture describes an electron by an effective mass. To find it for the chain, set $q=\pi/a+p$ with small real $p$. Then $\cos(qa/2)=-\sin(pa/2)\approx-pa/2$, and the upper band is

$$E\approx\sqrt{D^2+t^2a^2p^2}\approx D+\frac{t^2a^2p^2}{2D}.$$

Matching the last term to $\hbar^2p^2/(2m^*)$ gives

$$m^*=\frac{\hbar^2D}{t^2a^2}.$$

Scaling both energies changes $m^*$ to $m^*/s$. In the example it falls from $0.0756\,m_0$ to $0.0504\,m_0$, where $m_0$ is the free-electron mass. The barrier is higher but the electron is lighter, and the product $m^*E_g$ is unchanged. For $D\ll2t$ that product fixes the tail:

$$k\approx\frac{D}{ta}=\frac{1}{\hbar}\sqrt{\frac{m^*E_g}{2}}.$$

This estimate gives $0.8333\ \mathrm{nm^{-1}}$ for both chains, which is $0.2\%$ above the value from the full formula.

A single parabolic band with a barrier $D$ would instead give $\sqrt{2m^*D}/\hbar=\sqrt2\,D/(ta)$, too large by $\sqrt2$ in this limit. The valence band accounts for the difference. Throughout the gap, in this limit, the two-band relation is $t^2a^2k^2\approx(D-E)(D+E)$. The one-band form replaces $D+E$ by its value at the conduction edge, $2D$, although at midgap it has dropped to $D$.

## Length is not the same as weight

A contact also has a density of gap states, which need not follow their decay length. To separate the two, attach the chain to a metal: a half-infinite chain with site energy zero and hopping $t_m$, joined to site $0$ by a bond $t_c$.

Let $g_m$ be the amplitude at the metal's end site when a unit source drives that site. The next site inward is the end of an identical half-infinite chain, driven by $t_mg_m$, so its amplitude is $g_mt_mg_m$. The end-site equation is therefore $Eg_m-t_m^2g_m^2=1$. At $E=0$ it gives $g_m^2=-1/t_m^2$, and we choose $g_m=-i/t_m$ because a density of states, $-\mathrm{Im}\,g_m/\pi$, must be positive.

Seen from site $0$, the metal adds $t_c^2g_m=-i\Gamma$ to the site energy, with $\Gamma=t_c^2/t_m$. Now drive site $0$ with a unit source and call its response $G$. The response on site $1$ is $rG$, since it must decay into the chain. Thus

$$(-D+i\Gamma)G-trG=1.$$

From $D=t(1/r-r)$ we get $D+tr=t/r$, so $G=1/(-t/r+i\Gamma)$. The midgap density of states on the first site, for one spin, is

$$\rho_0=-\frac{\mathrm{Im}\,G}{\pi}=\frac{1}{\pi}\,\frac{\Gamma}{\Gamma^2+t^2e^{ka}},$$

where $1/r^2=e^{ka}$. Every midgap state enters from the metal with the same decaying shape, so site $j$ has $\rho_j=\rho_0r^{2j}$. Summing the geometric series gives the weight in the whole chain:

$$W=\frac{\rho_0}{1-r^2}=\frac{\rho_0}{1-e^{-ka}}.$$

Let $t_m=t_c=3.0$ eV, so $\Gamma=3.0$ eV. For the first chain $r=0.8901$ and $t/r=3.37$ eV, hence

$$\rho_0=\frac{3.0}{\pi(3.0^2+3.37^2)}\ \mathrm{eV^{-1}}=0.0469\ \mathrm{eV^{-1}},\qquad W=0.2258\ \mathrm{eV^{-1}}.$$

Hold the metal and the contact bond fixed and scale the semiconductor alone. The decay constant is unchanged, but $\rho_0$ falls to $0.0276\ \mathrm{eV^{-1}}$ and $W$ to $0.1330\ \mathrm{eV^{-1}}$, both lower by about 41%. With $\Gamma$ and $ka$ fixed, the larger $t$ in the denominator of $\rho_0$ lowers the density of states at the chain's end.

Widening the splitting alone gives $W=0.1493\ \mathrm{eV^{-1}}$, a loss of 34%. There $\rho_0$ is still $0.0439\ \mathrm{eV^{-1}}$, and most of the loss comes from the shorter tail. The two wide-gap chains have similar total weights for different reasons, so a smaller midgap weight does not by itself show that the tails are shorter. These weights are densities per eV at midgap. Integrated over the whole gap, the number of states per spin in the chain hardly changes: about $0.50$ for the first chain, $0.48$ for the scaled one and $0.49$ for the wider splitting alone.

## What the chain leaves out

**Motion along the interface.** At a depth of 1 nm this changes the light branch's decay rate more than any other effect sized here. In an isotropic two-band crystal with $D\ll2t$, a wavenumber $k_\parallel$ along the interface changes the decay constant to $K=\sqrt{k^2+k_\parallel^2}$. Give all $k_\parallel$ the same strength at the interface. Since $k_\parallel\,dk_\parallel=K\,dK$, the density at depth $x$ is proportional to

$$I(x)=\int_k^\infty Ke^{-2Kx}\,dK=e^{-2kx}\left(\frac{k}{2x}+\frac{1}{4x^2}\right).$$

Its local decay rate is

$$-\frac{d\ln I}{dx}=2k+\frac{k/(2x^2)+1/(2x^3)}{k/(2x)+1/(4x^2)}.$$

At $x=1$ nm this is $1.663+0.916/0.666=3.04\ \mathrm{nm^{-1}}$, a density length of $0.329$ nm instead of $0.601$ nm. The chain's length belongs to $k_\parallel=0$. The averaged rate contains the energies only through $k$, so it too is unchanged when all hoppings and the splitting scale together.

**More distant hopping.** Let second neighbours be joined by $+u$ on even sites and $-u$ on odd sites, with $u>0$, and adjust the site energies to keep the gap at $2D$. In the gap, $D$ is then replaced by $D+2u(1-\cosh ka)$, which is smaller, so the tail lengthens. For $u=0.30$ eV, $k$ changes by $-2.22\%$ in the first chain and $-1.50\%$ in the scaled one: the equality is slightly broken. If $u$ is scaled too, to $0.45$ eV, both changes are $-2.22\%$ and the equality returns. The scaling must include every energy in the Hamiltonian.

**Temperature.** An energy offset of $k_BT=0.026$ eV at 300 K changes the first chain's midgap $k$ by $-0.07\%$. A rough thermal gap reduction of $0.1$ eV at fixed hopping matters more: $-7.1\%$ in the first chain and $-4.7\%$ in the scaled one.

**Heavy holes.** A valence branch with a rough mass of $0.5\,m_0$ has, in the one-band estimate with barrier $D$, $k\approx3\ \mathrm{nm^{-1}}$. It can add states close to the metal, but it decays faster than the light branch and does not set the far tail.

**The depletion field.** Suppose the semiconductor is n-type with $10^{17}\ \mathrm{cm^{-3}}$ donors, has relative permittivity 13, and has its Fermi level at midgap at the interface. The standard depletion model gives a field of $0.135$ MV/cm at the contact and a depletion width of $97$ nm in the first chain. The field is about a third of a rough breakdown field of $0.4$ MV/cm. Across one density length the potential energy changes by only about $0.008$ eV, and the mean decay rate over eight cells changes by $-0.2\%$ when the chain starts on a $+D$ site and by $+0.07\%$ when it starts on a $-D$ site. Read on one sublattice alone, the change is about $\pm1\%$. The doping is $0.19$ of the conduction band's effective density of states, so the bulk is not strongly degenerate. The characteristic energy for tunnelling through the depletion barrier, $5.9$ meV, is well below $k_BT$, so near zero bias the current at this doping is carried by thermally excited electrons. Much of it still tunnels through the thin tip of the barrier: a WKB estimate with the chain's decay constant puts the median electron about $40$ meV below the top. Under a reverse bias of 1 V this depth grows to about $0.1$ eV, and most of the current no longer passes near the top.

## Beside real semiconductors

The first chain has a gap and an electron mass roughly like those of GaAs, and $0.28$ nm is about half its cubic cell edge. The scaled chain, with a gap of $2.10$ eV and a mass of $0.050\,m_0$, is a thought experiment: the electron is unusually light for such a gap. GaN, for comparison, has a gap of roughly $3.4$ eV and an electron mass of roughly $0.2\,m_0$. Its product $m^*E_g$ is about six times that of the first chain, so the two-band estimate gives a $k$ about 2.5 times larger. In this estimate the wider gap does go with a shorter tail, and the larger mass shortens it further. Real contacts also break the assumption of a single $k_\parallel$, which in the estimate above nearly halves the density length at 1 nm. Screening, interface bonding and the full band structure are not sized here.

Within the two-band estimate the tail is set by $m^*E_g$ rather than by $E_g$ alone. This product can serve as a first guide for comparing two semiconductors, provided that the gap is direct, the energy is near midgap, $D\ll2t$, and one light conduction-valence pair with similar electron and hole masses controls the tail. In indirect-gap crystals such as Si or AlAs the longitudinal mass at the conduction minimum does not belong to such a pair, and an estimate built on it can be too large by half or more. Among direct-gap III-V compounds $m^*$ itself grows roughly in proportion to $E_g$, so there $E_g$ alone is almost as good a guide. The gap of GaAs lies at the zone centre between s-like and p-like states and is not an ionic splitting, so the chain shares only its two-band form. The chain has equal masses. If same-sign second-neighbour hopping of about $1.29$ eV makes the hole in the first chain 1.5 times as heavy as the electron, the gap is unchanged and the estimate from the electron mass is about 8% too small. If the repeat length changes too, the chain formula fixes $ka$ at given $D/t$, so $k$ varies as $1/a$. The values for all four chains and for the neglected effects are in the numerical output below. There the label "site 1" means the first site of the chain, $j=0$ in the text, and the contact half-width $g$ is $\Gamma$.

## Calculated quantities

```
repeat length a = 0.28 nm; scale factor = 1.5
metal hopping = 3.0 eV; contact hopping = 3.0 eV
contact half-width g = 3.0 eV
[base] D = 0.70 eV, t = 3.00 eV, gap = 1.40 eV
  k = 0.8315 1/nm; density length = 0.601 nm
  site factor r = 0.8901; mass = 0.0756 m0
  mass estimate of k = 0.8333 1/nm
  midgap states: site 1 = 0.0469, chain = 0.2258 1/eV
[both scaled] D = 1.05 eV, t = 4.50 eV, gap = 2.10 eV
  k = 0.8315 1/nm; density length = 0.601 nm
  site factor r = 0.8901; mass = 0.0504 m0
  mass estimate of k = 0.8333 1/nm
  midgap states: site 1 = 0.0276, chain = 0.1330 1/eV
[splitting only] D = 1.05 eV, t = 3.00 eV, gap = 2.10 eV
  k = 1.2437 1/nm; density length = 0.402 nm
  site factor r = 0.8402; mass = 0.1134 m0
  mass estimate of k = 1.2500 1/nm
  midgap states: site 1 = 0.0439, chain = 0.1493 1/eV
[hopping doubled] D = 1.05 eV, t = 6.00 eV, gap = 2.10 eV
  k = 0.6242 1/nm; density length = 0.801 nm
  site factor r = 0.9163; mass = 0.0283 m0
  mass estimate of k = 0.6250 1/nm
  midgap states: site 1 = 0.0184, chain = 0.1148 1/eV
Neglected effects:
k at 0.3 eV off midgap: base 0.7515, scaled 0.7969 1/nm
kT at 300 K = 0.0259 eV; k change at E = kT: -0.07 %
gap reduced by 0.1 eV, base: k change -7.1 %
gap reduced by 0.1 eV, both scaled: k change -4.7 %
with lateral momenta, density length at 1 nm depth = 0.329 nm
2nd-neighbour 0.30 eV (base): k change -2.22 %
2nd-neighbour 0.30 eV (scaled chain, same): k change -1.50 %
2nd-neighbour 0.45 eV (scaled chain, scaled): k change -2.22 %
heavy-hole branch (0.5 m0): k = 3.03 1/nm
doping = 1e+17 cm^-3; relative permittivity = 13
base: field = 0.135 MV/cm; depletion width = 97 nm
  rate change over 8 cells = -0.202 %
  doping/band density = 0.19; tunnelling energy = 5.9 meV
  field / rough breakdown field (0.4 MV/cm) = 0.34
both scaled: field = 0.169 MV/cm; depletion width = 121 nm
  rate change over 8 cells = -0.158 %
  doping/band density = 0.35; tunnelling energy = 7.3 meV
```
